# What the leading reflectivity deviation of an ultrathin film determines: a numerical check

```python
"""
Result under test: for a thin film on a substrate the leading deviation of the
Fresnel-normalized X-ray reflectivity is
    D = R/R_F - 1 = -q^2 M / n_s^2,   M = n_f (n_s - n_f) d^2   (kinematic),
and q^2 becomes q*sqrt(q^2 - q_c^2) when multiple reflection and refraction
are included.
Symbols: n_f, n_s electron densities of film and substrate (1/nm^3); d film
thickness (nm); q vacuum momentum transfer (1/nm); q_c critical q of the
substrate; p = n_f/n_s; b = beta/delta, the absorption ratio of a material.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.special import erf

r_e = constants.value("classical electron radius") * 1e9      # nm
bohr = constants.value("Bohr radius") * 1e9                   # nm


def reflect_amplitude(q, n_film, n_sub, d, b_film=0.0, b_sub=0.0):
    """Solve continuity of the wave and its slope at both interfaces."""
    k0 = q / 2
    k1 = np.sqrt(k0**2 - 4*np.pi*r_e*n_film*(1 - 1j*b_film) + 0j)
    k2 = np.sqrt(k0**2 - 4*np.pi*r_e*n_sub*(1 - 1j*b_sub) + 0j)
    e = np.exp(1j*k1*d)
    # unknowns: reflected wave, forward and backward film waves, transmitted
    matrix = np.array([[1, -1, -1, 0],
                       [-k0, -k1, k1, 0],
                       [0, e, 1/e, -1],
                       [0, k1*e, -k1/e, -k2]], dtype=complex)
    return np.linalg.solve(matrix, np.array([-1, -k0, 0, 0], complex))[0]


def full_deviation(q, n_film, n_sub, d, b_film=0.0, b_sub=0.0):
    film = abs(reflect_amplitude(q, n_film, n_sub, d, b_film, b_sub))**2
    bare = abs(reflect_amplitude(q, n_sub, n_sub, d, b_sub, b_sub))**2
    return film/bare - 1


def kinematic_deviation(q, n_film, n_sub, d):
    p = n_film/n_sub
    return -4*p*(1 - p)*np.sin(q*d/2)**2


def rough_deviation(q, n_film, n_sub, d, s_top, s_buried):
    """Kinematic deviation from a numerical density profile."""
    z = np.linspace(-5, d + 5, 20001)
    dens = (n_film*(1 + erf(z/(s_top*np.sqrt(2))))/2
            + (n_sub - n_film)*(1 + erf((z - d)/(s_buried*np.sqrt(2))))/2)
    mid = (z[1:] + z[:-1])/2
    return abs(np.sum(np.diff(dens)*np.exp(1j*q*mid))/n_sub)**2 - 1


n_f, n_s, d = 300.0, 700.0, 1.0
wavelength = 0.154
p = n_f/n_s
M = n_f*(n_s - n_f)*d**2
q_c = np.sqrt(16*np.pi*r_e*n_s)

# Kinematic formula against the damped integral over the density itself.
# The damping 0.001/nm shifts the ratio by about 0.001, hence the tolerance.
damping, step = 0.001, 0.02
z = (np.arange(750000) + 0.5)*step
density = np.where(z < d, n_f, n_s)
for q in (0.5, 1.0, 2.0, 4.0):
    wave = np.exp((1j*q - damping)*z)
    ratio = abs(np.sum(density*wave)/np.sum(n_s*wave))**2
    assert abs(ratio - 1 - kinematic_deviation(q, n_f, n_s, d)) < 2e-3

# The full wave solution must become kinematic for very dilute matter.
for q in (0.5, 1.0, 3.0):
    dilute = full_deviation(q, n_f*1e-3, n_s*1e-3, d)
    assert abs(dilute/kinematic_deviation(q, n_f, n_s, d) - 1) < 1e-3

# Symbolic expansion of the squared two-interface amplitude.
P, X = sp.symbols("p x", real=True)
intensity = sp.expand((P + (1-P)*sp.exp(sp.I*X))*(P + (1-P)*sp.exp(-sp.I*X)))
series = sp.series(intensity, X, 0, 6).removeO()
assert sp.simplify(sp.expand(series - (1 - P*(1-P)*(X**2 - X**4/12)))) == 0

# Closed form and thin-film limit against the matching equations,
# for films lighter and denser than the substrate.
for q in (1.2*q_c, 2*q_c, 1.0, 3.0):
    for n_test in (100.0, 300.0, 2100.0):
        k0 = q/2
        k1 = np.sqrt(k0**2 - 4*np.pi*r_e*n_test + 0j)
        k2 = np.sqrt(k0**2 - 4*np.pi*r_e*n_s)
        S = (16*np.pi**2*r_e**2*n_test*(n_s - n_test)
             * (np.sin(k1*d)**2/k1**2).real)
        closed = 1 - 4*k0*k2/((k0 + k2)**2 - S)
        solved = abs(reflect_amplitude(q, n_test, n_s, d))**2
        assert abs(closed - solved) < 1e-11
        thin = 0.01
        limit = -q*np.sqrt(q**2 - q_c**2)*n_test*(n_s - n_test)*thin**2/n_s**2
        assert abs(full_deviation(q, n_test, n_s, thin)/limit - 1) < 3e-4

# Roughness term at small q, unequal widths.
q = 0.05
expected = -q**2*(p*(1-p)*d**2 + p*0.3**2 + (1-p)*0.2**2)
assert abs(rough_deviation(q, n_f, n_s, d, 0.3, 0.2)/expected - 1) < 2e-3

# Absorption term, linear in thickness, below and above the critical q.
b_f, b_s = 0.002, 0.023
p_complex = p*(1 - 1j*b_f)/(1 - 1j*b_s)
for q in (0.25, 0.4, 1.0, 3.0):
    thin = 1e-5
    linear = 2*q*thin*p_complex.imag
    assert abs(full_deviation(q, n_f, n_s, thin, b_f, b_s)/linear - 1) < 2e-3

print(f"film density n_f = {n_f:.0f} e/nm^3")
print(f"substrate density n_s = {n_s:.0f} e/nm^3")
print(f"thickness d = {d:.2f} nm, wavelength = {wavelength:.3f} nm")
print(f"classical electron radius = {r_e:.4e} nm")
print(f"p = {p:.4f}, p(1-p) = {p*(1-p):.4f}")
print(f"critical q_c = {q_c:.4f} 1/nm, q_c*d = {q_c*d:.4f}")
print(f"M = {M:.0f} e^2/nm^4 = {M*bohr**4:.4f} e^2/bohr^4")
print(f"smallest d for this M (0<p<1) = {2*np.sqrt(M)/n_s:.4f} nm")

print("Deviation D: full, kinematic, -q^2 law, -q*q_s law")
for q in (0.5, 1.0, 2.0, 3.0):
    q_s = np.sqrt(q*q - q_c**2)
    print(f"q={q:.1f} 1/nm: {full_deviation(q, n_f, n_s, d):.4f} "
          f"{kinematic_deviation(q, n_f, n_s, d):.4f} "
          f"{-q*q*M/n_s**2:.4f} {-q*q_s*M/n_s**2:.4f}")

# Recover M from two simulated measurements.
q_pair = np.array([0.5, 1.0])
D_pair = np.array([full_deviation(q, n_f, n_s, d) for q in q_pair])
M_kin = -n_s**2*D_pair/q_pair**2
M_est = -n_s**2*D_pair/(q_pair*np.sqrt(q_pair**2 - q_c**2))
slope = (M_est[1] - M_est[0])/(q_pair[1]**2 - q_pair[0]**2)
M_zero = M_est[0] - slope*q_pair[0]**2
assert abs(M_zero/M - 1) < 0.01
d_est = np.sqrt(-12*slope/M_zero)
print("Estimates of M (e^2/nm^4) from simulated full D")
for i in range(2):
    print(f"q={q_pair[i]:.1f} 1/nm: q^2 law {M_kin[i]:.0f}, "
          f"q*q_s law {M_est[i]:.0f}")
print(f"extrapolated to q^2=0: {M_zero:.0f}, error {100*(M_zero/M-1):.2f} %")
print(f"d from next order = {d_est:.3f} nm")
print(f"implied n_f(n_s-n_f) = {M_zero/d_est**2:.0f} e^2/nm^6")
print(f"true n_f(n_s-n_f) = {n_f*(n_s-n_f):.0f} e^2/nm^6")
print(f"largest possible, n_s^2/4 = {n_s**2/4:.0f} e^2/nm^6")

# Different films sharing one M.
print("Films with equal M: full D at q = 0.5 and 3.0 1/nm")
low, high = [], []
for n_alt in (100.0, 300.0, 400.0):
    d_alt = np.sqrt(M/(n_alt*(n_s - n_alt)))
    low.append(full_deviation(0.5, n_alt, n_s, d_alt))
    high.append(full_deviation(3.0, n_alt, n_s, d_alt))
    print(f"n={n_alt:.0f} e/nm^3, d={d_alt:.3f} nm, "
          f"n*d={n_alt*d_alt:.1f} e/nm^2: {low[-1]:.5f} {high[-1]:.5f}")
spread_low = (max(low) - min(low))/abs(np.mean(low))
spread_high = (max(high) - min(high))/abs(np.mean(high))
assert spread_low < 0.03 and spread_high > 0.3
assert abs(high[1]/high[2] - 1) < 0.01
print(f"relative spread: {100*spread_low:.2f} % and {100*spread_high:.1f} %")

# Effects left out of the ideal law, at the working point.
q = 1.0
D0 = full_deviation(q, n_f, n_s, d)
theta = np.arcsin(q*wavelength/(4*np.pi))
sigma = 0.3
shift_rough = (rough_deviation(q, n_f, n_s, d, sigma, sigma)
               - kinematic_deviation(q, n_f, n_s, d))
shift_abs = full_deviation(q, n_f, n_s, d, b_f, b_s) - D0
scale_error = 0.01
shift_scale = scale_error*(1 + D0)
offset_deg = 0.002
q_off = 4*np.pi*np.sin(theta + np.radians(offset_deg))/wavelength
bare = abs(reflect_amplitude(q, n_s, n_s, d))**2
bare_off = abs(reflect_amplitude(q_off, n_s, n_s, d))**2
shift_angle = (1 + full_deviation(q_off, n_f, n_s, d))*bare_off/bare - 1 - D0
print(f"Neglected effects at q = {q:.1f} 1/nm, "
      f"grazing angle {np.degrees(theta):.3f} deg")
print(f"bare reflectivity R_F = {bare:.3e}")
print(f"inputs: sigma = {sigma:.1f} nm, b_f = {b_f:.3f}, b_s = {b_s:.3f}")
print(f"inputs: scale error {100*scale_error:.0f} %, "
      f"angle offset {offset_deg:.3f} deg")
print("shift of D, and its size relative to |D|")
for name, shift in (("roughness, both interfaces", shift_rough),
                    ("absorption", shift_abs),
                    ("intensity scale", shift_scale),
                    ("angle offset, film scan only", shift_angle)):
    print(f"{name}: {shift:+.4f}, {100*abs(shift/D0):.1f} %")
rough_M = n_s**2*sigma**2
print(f"roughness added to apparent M = {rough_M:.0f} e^2/nm^4")
print(f"Im p = {p_complex.imag:.5f}")
print(f"linear absorption term 2qd Im p = {2*q*d*p_complex.imag:.4f}")

print("all good")
```

Printed output:

```
film density n_f = 300 e/nm^3
substrate density n_s = 700 e/nm^3
thickness d = 1.00 nm, wavelength = 0.154 nm
classical electron radius = 2.8179e-06 nm
p = 0.4286, p(1-p) = 0.2449
critical q_c = 0.3149 1/nm, q_c*d = 0.3149
M = 120000 e^2/nm^4 = 0.9410 e^2/bohr^4
smallest d for this M (0<p<1) = 0.9897 nm
Deviation D: full, kinematic, -q^2 law, -q*q_s law
q=0.5 1/nm: -0.0468 -0.0600 -0.0612 -0.0476
q=1.0 1/nm: -0.2145 -0.2252 -0.2449 -0.2324
q=2.0 1/nm: -0.6876 -0.6936 -0.9796 -0.9674
q=3.0 1/nm: -0.9734 -0.9747 -2.2041 -2.1919
Estimates of M (e^2/nm^4) from simulated full D
q=0.5 1/nm: q^2 law 91682, q*q_s law 118028
q=1.0 1/nm: q^2 law 105108, q*q_s law 110742
extrapolated to q^2=0: 120456, error 0.38 %
d from next order = 0.984 nm
implied n_f(n_s-n_f) = 124464 e^2/nm^6
true n_f(n_s-n_f) = 120000 e^2/nm^6
largest possible, n_s^2/4 = 122500 e^2/nm^6
Films with equal M: full D at q = 0.5 and 3.0 1/nm
n=100 e/nm^3, d=1.414 nm, n*d=141.4 e/nm^2: -0.04575 -0.35507
n=300 e/nm^3, d=1.000 nm, n*d=300.0 e/nm^2: -0.04678 -0.97341
n=400 e/nm^3, d=1.000 nm, n*d=400.0 e/nm^2: -0.04683 -0.97478
relative spread: 2.33 % and 80.7 %
Neglected effects at q = 1.0 1/nm, grazing angle 0.702 deg
bare reflectivity R_F = 6.811e-04
inputs: sigma = 0.3 nm, b_f = 0.002, b_s = 0.023
inputs: scale error 1 %, angle offset 0.002 deg
shift of D, and its size relative to |D|
roughness, both interfaces: -0.0667, 31.1 %
absorption: +0.0154, 7.2 %
intensity scale: +0.0079, 3.7 %
angle offset, film scan only: -0.0105, 4.9 %
roughness added to apparent M = 44100 e^2/nm^4
Im p = 0.00900
linear absorption term 2qd Im p = 0.0180
all good
```
